# Sub-Nernstian pH response of oxide surfaces from proton buffering and double-layer capacitance: verification in Python

```python
"""Sub-Nernstian pH response of an amphoteric oxide surface.

Result under test:
    d psi0 / d pH = -(kT ln10 / e) * Cp / (Cp + C)
psi0 : surface potential relative to bulk solution (V)
Cp   : proton-binding capacitance, e^2 N Var(z) / kT (F/m^2)
N    : site density; z = +1, 0, -1 is the charge number of a site
C    : differential capacitance of Stern and diffuse layers in series
dpk  : pK2 - pK1 of the two deprotonation steps; r = 10^(-dpk/2)
pzc  : point of zero charge, (pK1 + pK2)/2
psid : potential at the inner edge of the diffuse layer (V)
Reference slopes come from numerical solution of the charge balance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq, minimize_scalar

T = 298.15
E = const.e
VT = const.k * T / E
LN10 = np.log(10.0)
NERNST = VT * LN10
EPS_R = 78.0
EPS = EPS_R * const.epsilon_0
PZC = 6.0
N_SITES = 5.0e18
C_STERN = 0.2
SALT = 0.1
DPK = 4.0


def kappa(conc):
    """Inverse Debye length (1/m) for conc in mol/L of 1:1 salt."""
    number = 1000.0 * const.N_A * conc
    return np.sqrt(2.0 * number * E / (EPS * VT))


def site_charge(ph, psi0, dpk, sites):
    """Surface charge directly from the two mass-action laws."""
    activity = 10.0**(-ph) * np.exp(-psi0 / VT)
    k1 = 10.0**(-(PZC - dpk / 2))
    k2 = 10.0**(-(PZC + dpk / 2))
    plus, minus = activity / k1, k2 / activity
    return E * sites * (plus - minus) / (1.0 + plus + minus)


def potentials(sigma, conc):
    """Surface and diffuse-layer potentials for a surface charge."""
    psid = 2 * VT * np.arcsinh(sigma / (2 * EPS * kappa(conc) * VT))
    return psid + sigma / C_STERN, psid


def solve_surface(ph, dpk=DPK, conc=SALT, sites=N_SITES):
    """Solve the nonlinear charge balance; return psi0, psid, sigma."""
    def mismatch(sigma):
        psi0, _ = potentials(sigma, conc)
        return site_charge(ph, psi0, dpk, sites) - sigma
    limit = E * sites
    sigma = brentq(mismatch, -limit, limit, xtol=1e-16, rtol=1e-14)
    psi0, psid = potentials(sigma, conc)
    return psi0, psid, sigma


def variance(x, dpk):
    """Closed form for the variance of the site charge number."""
    r = 10.0**(-dpk / 2)
    return 2*r*(2*r + np.cosh(x)) / (1 + 2*r*np.cosh(x))**2


def capacitances(ph, dpk=DPK, conc=SALT, sites=N_SITES):
    """Return Cp, diffuse-layer capacitance and series capacitance."""
    psi0, psid, _ = solve_surface(ph, dpk, conc, sites)
    x = LN10 * (ph - PZC) + psi0 / VT
    cp = E * sites * variance(x, dpk) / VT
    cgc = EPS * kappa(conc) * np.cosh(psid / (2 * VT))
    return cp, cgc, 1.0 / (1.0 / C_STERN + 1.0 / cgc)


def formula_slopes(ph, dpk=DPK, conc=SALT, sites=N_SITES):
    cp, cgc, cdl = capacitances(ph, dpk, conc, sites)
    surface = -NERNST * cp / (cp + cdl)
    return surface, surface * C_STERN / (C_STERN + cgc)


def numerical_slopes(ph, dpk=DPK, conc=SALT, sites=N_SITES):
    h = 1e-3
    high = solve_surface(ph + h, dpk, conc, sites)
    low = solve_surface(ph - h, dpk, conc, sites)
    return (high[0] - low[0]) / (2*h), (high[1] - low[1]) / (2*h)


# Poisson-Boltzmann in reduced form: u'' = sinh(u), u -> 0 far away.
def reduced_charge(u0):
    grid = np.linspace(0.0, 12.0, 300)
    guess = np.vstack([u0*np.exp(-grid), -u0*np.exp(-grid)])
    result = solve_bvp(lambda z, y: np.vstack([y[1], np.sinh(y[0])]),
                       lambda a, b: np.array([a[0] - u0, b[0]]),
                       grid, guess, tol=1e-8, max_nodes=20000)
    assert result.success
    return -result.sol(0.0)[1]


pb_charge = reduced_charge(3.0)
pb_formula = 2 * np.sinh(1.5)
assert abs(pb_charge - pb_formula) < 1e-5
pb_cap = (reduced_charge(3.05) - reduced_charge(2.95)) / 0.1
# The central difference has a relative truncation error near 1e-4.
assert abs(pb_cap / np.cosh(1.5) - 1) < 3e-4

# Site-charge variance against differentiated mass action.
for dpk in (1.0, 4.0, 8.0):
    for ph in (4.0, 6.0, 7.3):
        h = 1e-4
        drop = (site_charge(ph - h, 0, dpk, N_SITES)
                - site_charge(ph + h, 0, dpk, N_SITES)) / (2*h)
        from_mass_action = drop / (E * N_SITES * LN10)
        closed = variance(LN10 * (ph - PZC), dpk)
        assert abs(from_mass_action / closed - 1) < 1e-5

# Position and height of the buffering maximum.
peak = minimize_scalar(lambda x: -variance(x, DPK), bounds=(0, 20),
                       method="bounded", options={"xatol": 1e-9})
r_main = 10.0**(-DPK / 2)
peak_formula = 1 / (4 * (1 - 4 * r_main**2))
assert abs(-peak.fun - peak_formula) < 1e-9
dpk_switch = 2 * np.log10(4.0)
assert variance(0.1, dpk_switch + 0.1) > variance(0, dpk_switch + 0.1)
assert variance(0.1, dpk_switch - 0.1) < variance(0, dpk_switch - 0.1)

# Both slope laws against the full nonlinear solution.
for dpk in (1.0, 2.0, 4.0, 8.0):
    for conc in (0.001, 0.1):
        for ph in (3.5, 5.0, 6.0, 8.0):
            exact = np.array(numerical_slopes(ph, dpk, conc))
            derived = np.array(formula_slopes(ph, dpk, conc))
            assert np.max(np.abs(exact - derived)) < 1e-5 * NERNST
            cp, _, cdl = capacitances(ph, dpk, conc)
            assert cdl < C_STERN
            assert -exact[0] / NERNST > cp / (cp + C_STERN) - 1e-5

# Weak buffering at the pzc recovers away from it.
assert abs(numerical_slopes(3.0, 8.0)[0]) > \
    2 * abs(numerical_slopes(6.0, 8.0)[0])

# A sparse set of sites saturates and loses its pH response.
sparse_sites = 1.0e17
sparse_pzc = -numerical_slopes(6.0, 1.0, SALT, sparse_sites)[0]
sparse_far = -numerical_slopes(12.0, 1.0, SALT, sparse_sites)[0]
assert sparse_far < 0.01 * NERNST < sparse_pzc


# Largest pK separation for a chosen fraction of the Nernst slope.
def largest_dpk(fraction, conc):
    cdl = 1 / (1 / C_STERN + 1 / (EPS * kappa(conc)))
    need = fraction / (1 - fraction) * cdl * VT / (E * N_SITES)
    assert 0 < need < 1
    return -2 * np.log10(need / (2 * (1 - need)))


limits = {}
for conc in (0.001, 0.1):
    limits[conc] = largest_dpk(0.95, conc)
    reached = -numerical_slopes(PZC, limits[conc], conc)[0] / NERNST
    assert abs(reached - 0.95) < 1e-5

# Added strong acid changes the ionic strength as well as the pH.
BASE_SALT = 0.001


def acid_conc(ph):
    return BASE_SALT + 10.0**(-ph)


acid_ph, h = 3.0, 1e-3
acid_total = acid_conc(acid_ph)
acid_numeric = (solve_surface(acid_ph + h, conc=acid_conc(acid_ph + h))[0]
                - solve_surface(acid_ph - h,
                                conc=acid_conc(acid_ph - h))[0]) / (2*h)
cp, cgc, cdl = capacitances(acid_ph, conc=acid_total)
acid_sigma = solve_surface(acid_ph, conc=acid_total)[2]
dlnc = -LN10 * 10.0**(-acid_ph) / acid_total
charge_shift = 0.5 * acid_sigma * cdl / cgc * dlnc
acid_formula = -(cp * NERNST + charge_shift) / (cp + cdl)
assert abs(acid_numeric - acid_formula) < 1e-5 * NERNST
acid_fixed = numerical_slopes(acid_ph, conc=acid_total)[0]
assert abs(acid_numeric) < abs(acid_fixed)

# Worked example.
cp, cgc, cdl = capacitances(PZC)
slope0, slope_d = numerical_slopes(PZC)
print(f"temperature = {T:.2f} K; relative permittivity = {EPS_R:.0f}")
print(f"site density = {N_SITES*1e-18:.1f} per nm^2; pzc = pH {PZC:.1f}")
print(f"delta pK = {DPK:.1f}; r = {r_main:.4f}")
print(f"salt = {SALT:.3f} mol/L; Stern C = {C_STERN:.3f} F/m^2")
print(f"thermal voltage kT/e = {VT*1e3:.3f} mV")
print(f"Nernst slope magnitude = {NERNST*1e3:.3f} mV/pH")
print(f"e^2 N/kT = {E*N_SITES/VT:.3f} F/m^2")
print(f"charge variance at pzc = {variance(0, DPK):.5f}")
print(f"buffer capacity at pzc = "
      f"{N_SITES*LN10*variance(0, DPK)*1e-18:.4f} per nm^2 per pH")
print(f"maximum charge variance = {-peak.fun:.5f}")
print(f"pK separation where pzc extremum switches = {dpk_switch:.3f}")
print(f"Debye length = {1e9/kappa(SALT):.4f} nm")
print(f"Cp at pzc = {cp:.4f} F/m^2")
print(f"diffuse C at pzc = {cgc:.4f} F/m^2")
print(f"series C at pzc = {cdl:.4f} F/m^2")
print(f"alpha at pzc = {cp/(cp+cdl):.4f}")
print(f"surface slope at pzc, formula = "
      f"{formula_slopes(PZC)[0]*1e3:.3f} mV/pH")
print(f"surface slope at pzc, full solve = {slope0*1e3:.3f} mV/pH")
print(f"diffuse-potential slope at pzc = {slope_d*1e3:.3f} mV/pH")
print("profile: pH | psi0 mV | psid mV | sigma C/m^2 | pH_s")
for ph in (6.0, 5.0, 4.0, 3.0, 2.0):
    psi0, psid, sigma = solve_surface(ph)
    print(f"  {ph:.0f} | {psi0*1e3:.2f} | {psid*1e3:.2f} | "
          f"{sigma:.4f} | {ph+psi0/NERNST:.3f}")
print("profile: pH | Cp, C in F/m^2 | psi0, psid slopes in mV/pH")
for ph in (6.0, 5.0, 4.0, 3.0, 2.0):
    cp, _, cdl = capacitances(ph)
    s0, sd = numerical_slopes(ph)
    print(f"  {ph:.0f} | {cp:.4f}, {cdl:.4f} | {s0*1e3:.2f}, {sd*1e3:.2f}")
print("at pzc: delta pK | salt mol/L | Cp F/m^2 | slope mV/pH")
for dpk in (2.0, 4.0, 8.0):
    for conc in (0.001, 0.1):
        cp = capacitances(PZC, dpk, conc)[0]
        s0 = numerical_slopes(PZC, dpk, conc)[0]
        print(f"  {dpk:.0f} | {conc:.3f} | {cp:.5f} | {s0*1e3:.2f}")
print("delta pK = 8, salt 0.1 mol/L: surface slopes in mV/pH")
print("  " + "; ".join(f"pH {ph:.0f}: {numerical_slopes(ph, 8.0)[0]*1e3:.2f}"
                         for ph in (6.0, 5.0, 4.0, 3.0, 2.0)))
for conc, limit in limits.items():
    print(f"largest delta pK for 95% at pzc, {conc:.3f} mol/L = {limit:.3f}")
print(f"sparse sites = {sparse_sites*1e-18:.1f} per nm^2, delta pK = 1: "
      f"slope size {sparse_pzc*1e3:.2f} at pH 6, "
      f"{sparse_far*1e3:.4f} at pH 12 (mV/pH)")
print(f"acid case: pH {acid_ph:.0f}, base salt {BASE_SALT:.3f} mol/L, "
      f"total {acid_total:.3f} mol/L")
print(f"  slope at fixed ionic strength = {acid_fixed*1e3:.3f} mV/pH")
print(f"  slope with added acid = {acid_numeric*1e3:.3f} mV/pH")
print(f"PB reduced charge at u0=3: numerical {pb_charge:.6f}, "
      f"formula {pb_formula:.6f} (dimensionless)")
print("no test failed")
```

It prints:

```
temperature = 298.15 K; relative permittivity = 78
site density = 5.0 per nm^2; pzc = pH 6.0
delta pK = 4.0; r = 0.0100
salt = 0.100 mol/L; Stern C = 0.200 F/m^2
thermal voltage kT/e = 25.693 mV
Nernst slope magnitude = 59.159 mV/pH
e^2 N/kT = 31.180 F/m^2
charge variance at pzc = 0.01961
buffer capacity at pzc = 0.2257 per nm^2 per pH
maximum charge variance = 0.25010
pK separation where pzc extremum switches = 1.204
Debye length = 0.9589 nm
Cp at pzc = 0.6114 F/m^2
diffuse C at pzc = 0.7202 F/m^2
series C at pzc = 0.1565 F/m^2
alpha at pzc = 0.7962
surface slope at pzc, formula = -47.100 mV/pH
surface slope at pzc, full solve = -47.100 mV/pH
diffuse-potential slope at pzc = -10.237 mV/pH
profile: pH | psi0 mV | psid mV | sigma C/m^2 | pH_s
  6 | 0.00 | 0.00 | 0.0000 | 6.000
  5 | 47.40 | 10.25 | 0.0074 | 5.801
  4 | 96.20 | 20.48 | 0.0151 | 5.626
  3 | 146.73 | 30.47 | 0.0233 | 5.480
  2 | 198.72 | 39.94 | 0.0318 | 5.359
profile: pH | Cp, C in F/m^2 | psi0, psid slopes in mV/pH
  6 | 0.6114, 0.1565 | -47.10, -10.24
  5 | 0.6725, 0.1572 | -47.95, -10.26
  4 | 0.8347, 0.1591 | -49.69, -10.16
  3 | 1.0606, 0.1619 | -51.32, -9.77
  2 | 1.3232, 0.1652 | -52.59, -9.15
at pzc: delta pK | salt mol/L | Cp F/m^2 | slope mV/pH
  2 | 0.001 | 5.19663 | -58.56
  2 | 0.100 | 5.19663 | -57.43
  4 | 0.001 | 0.61137 | -54.44
  4 | 0.100 | 0.61137 | -47.10
  8 | 0.001 | 0.00623 | -6.23
  8 | 0.100 | 0.00623 | -2.27
delta pK = 8, salt 0.1 mol/L: surface slopes in mV/pH
  pH 6: -2.27; pH 5: -8.63; pH 4: -27.10; pH 3: -40.44; pH 2: -46.80
largest delta pK for 95% at pzc, 0.001 mol/L = 3.556
largest delta pK for 95% at pzc, 0.100 mol/L = 2.556
sparse sites = 0.1 per nm^2, delta pK = 1: slope size 35.90 at pH 6, 0.0383 at pH 12 (mV/pH)
acid case: pH 3, base salt 0.001 mol/L, total 0.002 mol/L
  slope at fixed ionic strength = -51.576 mV/pH
  slope with added acid = -48.027 mV/pH
PB reduced charge at u0=3: numerical 4.258559, formula 4.258559 (dimensionless)
no test failed
```
